# Complete reflection by an attractive point scatterer in a two-mode wire, part 2

An electron of energy $E$ travels along $x$ in a wire with hard walls at $y=0$ and $y=W$ and meets an attractive centre at $(0,y_0)$. When is it completely reflected? Scattering is elastic, electrons do not interact, and $g=\hbar^2/m$ with effective mass $m$. Energies are counted from the lowest height level. The transverse modes and thresholds are
$$\varphi_n(y)=\sqrt{\frac2W}\sin\frac{n\pi y}{W},\qquad E_n=\frac g2\left(\frac{n\pi}{W}\right)^2 .$$
The wave is $\Psi=\sum_n\psi_n(x)\varphi_n(y)$, and the model keeps $n=1,2$. The centre has real strengths $V_{nm}=V_{mn}$; for a point centre of strength $\gamma$, $V_{nm}=\gamma\varphi_n(y_0)\varphi_m(y_0)$. Below, $\varphi_n$ without an argument means $\varphi_n(y_0)$. The $\psi_n$ are continuous, and their slopes obey
$$\psi_n'(0^+)-\psi_n'(0^-)=\frac2g\sum_mV_{nm}\psi_m(0). \tag{1}$$

For $E_1<E<E_2$, mode 1 travels with $k=\sqrt{2(E-E_1)/g}$. A wave of unit amplitude arrives from the left, and $t$ is the transmitted amplitude. Mode 1 alone gives
$$t=\frac{igk}{igk-V_{11}}=\frac1{1+iV_{11}/(gk)},\qquad T=|t|^2=\frac1{1+(V_{11}/gk)^2}. \tag{2}$$
With mode 2 included as $\psi_2=be^{-\kappa|x|}$, $\kappa=\sqrt{2(E_2-E)/g}$,
$$igk(t-1)=V_{11}t+V_{12}b, \tag{5}$$
$$(V_{22}+g\kappa)\,b=-V_{12}t. \tag{6}$$
Eliminating $b$ gives
$$V_{\rm eff}(E)=V_{11}-\frac{V_{12}^2}{V_{22}+g\kappa},\qquad t=\frac1{1+iV_{\rm eff}/(gk)}. \tag{7}$$
Write $D=V_{22}+g\kappa$. For $V_{12}\ne0$ and $V_{22}<0$, $t$ vanishes at the bound level of mode 2,
$$E_r=E_2-\frac{V_{22}^2}{2g}, \tag{4}$$
provided that $E_r>E_1$. There $\psi_1(0)=0$, so mode 2 is not driven.

The example has $m=0.045\,m_e$, $g=1.6933$ eV nm², $W=30$ nm, $y_0=W/4=7.5$ nm and $\gamma=-2$ eV nm². Thus $V_{11}=-0.06667$, $V_{12}=-0.09428$, $V_{22}=-0.13333$ eV nm; $E_1=9.285$, $E_2=37.139$, $E_r=31.889$ meV. At $E_r$, $k=0.16340$ nm$^{-1}$, $\kappa=0.07874$ nm$^{-1}$ and $1/\kappa=12.7$ nm. The "short well" is a numerical check that replaces the delta function by a square well 0.001 nm long with the same integrated strengths.

### Stage four: the point form and the second threshold

For a point centre $V_{nm}=\gamma\varphi_n(y_0)\varphi_m(y_0)$, and therefore $V_{12}^2=V_{11}V_{22}$. The effective strength simplifies:
$$V_{\rm eff}=\frac{V_{11}(V_{22}+g\kappa)-V_{11}V_{22}}{D}=\frac{V_{11}\,g\kappa}{D}.$$
Inserting this into $T=1/[1+(V_{\rm eff}/gk)^2]$ and multiplying through by $D^2$ gives
$$T=\frac{(V_{22}+g\kappa)^2}{(V_{22}+g\kappa)^2+(V_{11}\kappa/k)^2}. \tag{10}$$

As a worked value take $E=E_r+2$ meV. Then $\kappa=0.0620$ nm$^{-1}$ and $k=0.1705$ nm$^{-1}$, so $D=-0.1333+0.1049=-0.0284$ eV nm and $V_{11}\kappa/k=-0.0242$ eV nm. The result is $T=8.08/(8.08+5.87)=0.579$. Other values are:

| $E-E_r$ (meV) | $T$ |
|---:|---:|
| −10 | 0.621 |
| −5 | 0.520 |
| −2 | 0.259 |
| 0 | 0 |
| +2 | 0.579 |
| +4 | 0.957 |
| +5 | 0.996 |

The line is lopsided, and the sign of $V_{\rm eff}$ shows why. Below $E_r$ we have $D>0$. Since $V_{22}<0$, also $g\kappa/D>1$, and the effective strength is attractive and larger in size than $V_{11}$. On this side the point centre reflects more than mode 1 alone would at the same energy. Above $E_r$ we have $D<0$, and the effective strength is repulsive. Its size falls below $|V_{11}|$ when $g\kappa<|V_{22}|-g\kappa$, that is, when $\kappa$ is less than half its value at $E_r$. Because $E_2-E$ is proportional to $\kappa^2$, this happens in the last quarter of the interval from $E_r$ to $E_2$, here the last 1.3 meV. There the closed mode helps the electron through.

At the second threshold $\kappa\to0$, and (10) gives $T\to1$. The short well of the first half gave 0.99999 at 0.001 meV below $E_2$. The reason appears in the total wave at the centre, which is $\varphi_1t+\varphi_2b$. For $\kappa\to0$ the equation for $b$ gives $b=-V_{12}t/V_{22}=-\varphi_1t/\varphi_2$, and the total wave vanishes there. A point centre that sits on a node is not felt. This holds for either sign of $\gamma$, but it needs the point form. For general strengths $V_{\rm eff}$ tends to $V_{11}-V_{12}^2/V_{22}$, which need not vanish.

Above $E_2$ the stored wave becomes an outgoing one, $\kappa=-ik_2$ with $k_2>0$. The amplitude for being transmitted within mode 1 is proportional to $D=V_{22}-igk_2$, which cannot vanish for real $k_2>0$. The complete reflection found here therefore needs the second mode to be closed.

### Stage five: close to the zero

Let $\varepsilon=E-E_r$, and from here on let $k$ and $\kappa$ in coefficients mean their values at $E_r$. Differentiating $g\kappa^2=2(E_2-E)$ gives $g\,d\kappa/dE=-1/\kappa$. Since $D=0$ at $E_r$, to first order
$$D\simeq-\frac{\varepsilon}{\kappa},\qquad V_{\rm eff}\simeq V_{11}+\frac{\kappa V_{12}^2}{\varepsilon}.$$
With
$$v=\frac{V_{11}}{gk},\qquad \Gamma_0=\frac{2\kappa V_{12}^2}{gk}, \tag{11}$$
the amplitude becomes
$$t\simeq\frac{1}{1+iv+i\Gamma_0/(2\varepsilon)}=\frac{\varepsilon}{\varepsilon(1+iv)+i\Gamma_0/2}. \tag{12}$$
For $|\varepsilon|\ll\Gamma_0$ this gives the quadratic law $T\simeq(2\varepsilon/\Gamma_0)^2$. The short well agreed with it to within three per cent of $T$ at 0.02 meV on either side of its zero.

In the example
$$\Gamma_0=\frac{2\times0.07874\times0.09428^2}{1.6933\times0.16340}\ \text{eV}=5.06\ \text{meV}.$$
This is nearly the binding energy of 5.25 meV, so the linear expansion holds in a small part of the dip. At $\varepsilon=\pm1$ meV the quadratic law gives 0.156 on both sides, whereas the full values are 0.183 above and 0.103 below. Equation (12) gives 0.160 and 0.115. The background term $v$ thus yields the right direction of the asymmetry and roughly half its size. The rest comes from the energy dependence of $k$ and $\kappa$ that (12) leaves out. The full curve passes $T=1/2$ at 27.29 and 33.68 meV, 6.39 meV apart.

### The quasi-bound state behind the zero

Once $V_{12}\neq0$, the bound level of mode 2 can decay into mode 1. The decaying state is a solution with outgoing waves and no incoming one, which exists where the denominator of $t$ vanishes at a complex energy. From (12), $\varepsilon(1+iv)=-i\Gamma_0/2$. Multiplying by $(1-iv)/(1+v^2)$ gives
$$\varepsilon_p=-\frac{\Gamma_0}{2}\,\frac{i(1-iv)}{1+v^2}=-\frac{\Gamma_0}{2}\,\frac{v+i}{1+v^2}. \tag{13}$$
The imaginary part is negative. With the time factor $e^{-iEt/\hbar}$ (here $t$ is time) the probability decays at the rate $-2\,{\rm Im}E/\hbar$, so the width is $\Gamma_0/(1+v^2)$. The real part is shifted by $-v\Gamma_0/[2(1+v^2)]$, which is upward for $V_{11}<0$. The transmission zero does not take part in this shift. It belongs to the energy at which the drive on mode 2 vanishes, while the pole includes the reaction of the emitted wave on the state.

The width can be found by another route, the golden rule. The normalized bound wave is $\sqrt\kappa\,e^{-\kappa|x|}$. A travelling wave in a length $L$ is $e^{ikx}/\sqrt L$, so the squared matrix element is $V_{12}^2\kappa/L$. From $E-E_1=gk^2/2$ follows $dE=gk\,dk$, and the density of states for both directions together is $2\times L/(2\pi gk)=L/(\pi gk)$. Spin is conserved and adds no factor. Thus
$$2\pi\,\frac{V_{12}^2\kappa}{L}\,\frac{L}{\pi gk}=\frac{2\kappa V_{12}^2}{gk}=\Gamma_0 .$$
The factor $1/(1+v^2)$ appears when the final waves are those already scattered by $V_{11}$. By equation (2) their density at the origin is reduced by that factor.

For the point form the pole condition can be written without expansion. Setting $1+iV_{\rm eff}/(gk)=0$ with $V_{\rm eff}=V_{11}g\kappa/D$, multiplying by $D$ and dividing by $g\kappa$ gives
$$1+\frac{V_{22}}{g\kappa}+\frac{iV_{11}}{gk}=0, \tag{14}$$
where $k$ and $\kappa$ are now taken at the complex energy, with ${\rm Re}\,\kappa>0$ and ${\rm Im}\,k<0$. The outgoing wave then grows with distance, because its distant parts left when the state was fuller.

In the example the pole lies at a real part of 32.77 meV, with a width of 4.31 meV. The corresponding decay time is $\hbar/(4.31\ \text{meV})=153$ fs. An electron placed in the uncoupled bound wave follows this exponential only roughly, because the attractive centre also has a true bound state below $E_1$, which keeps part of the wave and beats with the decaying part. The weak-coupling formula (13) gives 32.47 meV and 4.78 meV, so it is a fair first estimate. When $V_{12}$ was reduced to a tenth with $V_{11}$ and $V_{22}$ held, the offset between pole and zero of the short well agreed with (13) to within three per cent of its size. The zero lies 0.88 meV below the real part of the pole, so the centre of the resonance and the energy of complete reflection are different numbers.

### Stage six: a centre of finite length

Complete reflection could be suspected to depend on the delta function. Let the strengths be spread over $0<x<d$, still real and with two modes. If no mode-1 wave leaves to the right, the solution there is $\psi_1=0$, $\psi_2=e^{-\kappa(x-d)}$ up to a factor. Carry it back through the centre to $x=0$. The equations and the starting values are real, so the result is real. On the left, mode 2 must decay away from the centre, which demands
$$F(E)=\psi_2'(0)-\kappa\,\psi_2(0)=0 .$$
This is one real condition on one real energy. A root at which $F$ changes sign survives small changes of the potential. If the solution carried back contains a mode-1 wave on the left, the root is a complete reflection; if it contains none, the state is bound.

The delta limit is a check. There $\psi_2=1$ and the slope on the left is $-\kappa-2V_{22}/g$, so $F=-(2/g)(V_{22}+g\kappa)$, which vanishes at $E_r$. With the integrated strengths held and the centre made 5 nm long, the zero of the two-mode model moves from 31.89 to 33.41 meV. The reflection stays complete while its energy changes.

### Stage seven: more closed modes

Now keep modes $n\ge3$ as well, each closed with its own $\kappa_n$. Equation (6) becomes one equation for each closed mode, and setting $t=0$ removes the drive from all of them:
$$g\kappa_nb_n+\sum_{m\ge2}V_{nm}b_m=0 ,\qquad n\ge2 .$$
A zero of $t$ thus sits at a bound level of the whole closed block, and (5) again needs this state to couple to mode 1. For the point form, let $s=\sum_{m\ge2}\varphi_mb_m$. Then $b_n=-\gamma\varphi_ns/(g\kappa_n)$. Multiplying by $\varphi_n$, summing and dividing by $s$, which is nonzero because otherwise all $b_n$ vanish, gives
$$\frac1\gamma+\sum_{n\ge2}\frac{\varphi_n^2(y_0)}{g\kappa_n}=0 . \tag{15}$$
For large $n$, $\kappa_n\simeq n\pi/W$ and $\varphi_n^2$ averages to $1/W$, so the sum grows like the logarithm of the number of modes. An ideal point in the full strip has no definite level. The strength has a meaning once a size, or a number of modes, is stated with it.

A strip 5 nm wide in $y$ and of zero length in $x$ removes the divergence. At the same $\gamma$, the zero lies at 32.76 meV with 2 modes, 29.18 meV with 10 and 29.07 meV with 40; going on to 100 modes lowers it by only another 0.01 meV. The higher modes deepen the level by 3.7 meV. Equation (15) shows how to absorb them: the terms with $n\ge3$ add to $1/\gamma$, and the two-mode $\gamma$ is an effective strength that includes them near one energy. With 40 modes, $\gamma=-1.695$ eV nm² puts the zero back at 31.89 meV. The transmissions at −5, −2, +2 and +4 meV from it are then 0.505, 0.246, 0.565 and 0.956, within 0.016 of the two-mode values. For this strip of zero length and at these energies, the two-mode line shape survives once its strength is fitted to the level; a centre with a finite length in $x$ is not covered by this comparison.

### Temperature and a real fin

The linear conductance is $G=(2e^2/h)\int T(E)(-\partial f/\partial E)\,dE$, with the Fermi function $f$ and with $T$ summed over both modes above $E_2$. The chemical potential is held at $E_r$, and conductances are given in units of $2e^2/h$. Because $\int\varepsilon^2(-\partial f/\partial E)\,dE=\pi^2(k_BT_e)^2/3$ at temperature $T_e$, the quadratic law predicts a residue of $(4\pi^2/3)(k_BT_e/\Gamma_0)^2$. At 4.2 K this is 0.067, and the full integral gives 0.058, against 1.000 for the clean wire. At 77 K the values are 0.77 and 1.28, and at 300 K they are 0.88 and 1.16. The near-complete suppression belongs to low temperature. At 300 K the third mode, at $9E_1=83.6$ meV, lies two thermal energies above the chemical potential, so the last pair is a rough guide. Including that mode, with the strength of the point centre adjusted to keep the zero at $E_r$, raises the pair to about 0.97 and 1.27.

The example stands for an InGaAs-like fin, 30 nm wide and 15 nm high. Its mass is a rough typical value. The width is well above that of the fins in scaled logic transistors, and since the mode spacing goes as $1/W^2$, narrower fins have a wider window below the second threshold. The next height level lies 111 meV above the lowest. A compact centre still mixes in height levels: for a cube of 5 nm edge at mid-height they lower the zero by about 0.7 meV when the depth is set so that the lowest height level alone sees the same $\gamma$, a shift that a refitted strength absorbs. A centre away from mid-height also couples to the next level, and that shift is not included here. Nonparabolicity does matter: with a rough coefficient of 1.2 eV$^{-1}$ the mode spacing falls from 27.9 to 24.5 meV, and the mass at $E_2$ rises by a factor of 1.16. For a centre 5 nm long, the binding at fixed strength grows by about the same factor. For a shorter centre it grows more, because the bound wave then contains larger wave numbers, at which the band rises less steeply than a parabola. A real charged donor has a longer-ranged, screened potential, so the strength used here is a model parameter and no prediction for a given dopant. The full depth of the dip also rests on the assumption of elastic, coherent motion past a single centre. A rough mobility of $10^4$ cm²/Vs, optimistic for a narrow fin with rough side walls, gives $\hbar/\tau=2.6$ meV and a mean free path of 108 nm. The path is long compared with the 12.7 nm decay length, but the broadening is more than half the width of the quasi-bound state. At a tenth of that mobility $\hbar/\tau$ would be about 26 meV, larger than the whole dip, and an isolated zero would no longer describe the wire. Most of the values quoted here can be compared with the numerical output below.

## Calculated quantities

```
mass 0.045 me; width 30.0 nm; height 15.0 nm
scatterer position y0 = 7.5 nm; gamma = -2.0 eV nm^2
equivalent well depth over 5.0 x 5.0 nm^2: 80.0 meV
g = hbar^2/m = 1.6933 eV nm^2
E1 = 9.285 meV; E2 = 37.139 meV; gap = 27.854 meV
V11 = -0.06667; V12 = -0.09428; V22 = -0.13333 eV nm
reflection energy Er = 31.889 meV; E2-Er = 5.249 meV
lattice bound level of mode 2 = 31.890 meV
short-well zero (0.001 nm) = 31.8898 meV
k at Er = 0.16340 1/nm; kappa at Er = 0.07874 1/nm
decay length 1/kappa = 12.70 nm
evanescent amplitude |b| at Er = 2.935 (incoming amplitude 1)
v = V11/(g k) at Er = -0.2409; T of mode 1 alone = 0.9451
largest |gamma| with Er > E1: 4.607 eV nm^2
T at Er -10 meV = 0.6213
T at Er -5 meV = 0.5203
T at Er -2 meV = 0.2586
T at Er -1 meV = 0.1029
T at Er +0 meV = 0.0000
T at Er +1 meV = 0.1826
T at Er +2 meV = 0.5793
T at Er +4 meV = 0.9572
T at Er +5 meV = 0.9963
T at E2 - 0.001 meV (short well) = 0.99999
T = 1/2 at 27.289 and 33.680 meV; separation 6.391 meV
golden-rule width Gamma0 = 5.059 meV
pole: real part 32.768 meV; width 4.310 meV
lifetime hbar/width = 152.7 fs
4.2 K: kT = 0.362 meV; G/(2e^2/h) = 0.0576, clean wire 1.0000
77.0 K: kT = 6.635 meV; G/(2e^2/h) = 0.7718, clean wire 1.2797
300.0 K: kT = 25.852 meV; G/(2e^2/h) = 0.8830, clean wire 1.1550
5 nm strip, 2 modes, same gamma: zero at 32.758 meV
5 nm strip, 10 modes, same gamma: zero at 29.182 meV
5 nm strip, 40 modes, same gamma: zero at 29.070 meV
gamma restoring Er with 40 modes = -1.6951 eV nm^2
retuned 40-mode T at Er -5 meV = 0.5049
retuned 40-mode T at Er -2 meV = 0.2464
retuned 40-mode T at Er +2 meV = 0.5646
retuned 40-mode T at Er +4 meV = 0.9558
two modes, scatterer 5.0 nm long: zero at 33.408 meV
lowest height level = 37.14 meV; next one 111.42 meV higher
nonparabolicity 1.2 1/eV: gap 24.54 meV; mass factor at E2 1.165
binding scaled by that mass factor = 6.11 meV
mobility 10000 cm2/Vs: hbar/tau = 2.57 meV; mean free path 108 nm
```
